# Why Broken Time Reversal Does Not Guarantee an Anomalous Josephson Current: a program that tests the result

```python
# RESULT UNDER TEST
# A Josephson junction has I(phi) = (2e/hbar) dF/dphi. If any unitary or
# antiunitary operator maps H(phi) to H(-phi), then I(0) = 0. Time reversal is
# one such operator; mirrors, rotations, spin rotations combined with time
# reversal, a hidden spin gauge symmetry and lattice charge conjugation are others.
# For a field along y the leading anomalous current is ~ ax * ay^2 * By.
# SYMBOLS: phi phase difference (right minus left lead), F free energy,
# ax, ay Rashba hopping energies on x and y bonds, B Zeeman energy vector,
# x current direction, y across the strip, z normal to the plane.
# Nambu basis (c_up, c_down, c_down^+, -c_up^+): singlet pairing is a unit
# matrix in spin and the hole block is minus the time-reversed electron block.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import brentq

s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def dag(m):
    return np.swapaxes(m.conj(), -1, -2)


def x_bond(t, ax, dress=0.0):
    return -t * s0 + 1j * ax * sy - 1j * dress * sx


def normal_hamiltonian(potential, field, ax, ay, t=1.0, dress=0.0):
    nx, nw = potential.shape
    h = np.kron(np.diag(potential.ravel()), s0)
    for k, s in enumerate((sx, sy, sz)):
        h = h + np.kron(np.diag(field[..., k].ravel()), s)
    y_bond = -t * s0 - 1j * ay * sx + 1j * dress * sy
    hop = np.kron(np.kron(np.eye(nx, k=1), np.eye(nw)), x_bond(t, ax, dress))
    hop = hop + np.kron(np.kron(np.eye(nx), np.eye(nw, k=1)), y_bond)
    return h + hop + dag(hop)


def hole_block(h):
    y = np.kron(np.eye(len(h) // 2), sy)
    return -y @ h.conj() @ y


def bdg(h, pairing):
    d = np.kron(np.diag(pairing), s0)
    return np.block([[h, d], [dag(d), hole_block(h)]])


# ---------- small junctions by full diagonalization (energies in t) ----------
N_LEAD, N_NORM, GAP, KT = 3, 4, 0.4, 0.1
NX = 2 * N_LEAD + N_NORM
side = np.zeros(NX)
side[:N_LEAD], side[-N_LEAD:] = -1, 1


def small_bdg(h, nw, phi):
    pair = GAP * np.abs(side) * np.exp(0.5j * phi * side)
    return bdg(h, np.repeat(pair, nw))


def free_energy(h, nw, phi):
    e = np.linalg.eigvalsh(small_bdg(h, nw, phi)) / (2 * KT)
    return -0.5 * KT * np.sum(np.logaddexp(e, -e))


def spectral_current(h, nw, phi=0.0):
    """dF/dphi as the thermal mean of dH/dphi."""
    e, v = np.linalg.eigh(small_bdg(h, nw, phi))
    pair = GAP * np.abs(side) * np.exp(0.5j * phi * side) * 0.5j * side
    d = np.kron(np.diag(np.repeat(pair, nw)), s0)
    zero = np.zeros_like(d)
    dh = np.block([[zero, d], [dag(d), zero]])
    th = (v * np.tanh(e / (2 * KT))) @ dag(v)
    return -0.25 * np.sum(dh * th.T).real


def operators(nw, ax):
    """Candidate symmetries: name -> (matrix, antiunitary?)."""
    ix, iy = np.eye(NX), np.eye(nw)
    px, py = np.fliplr(ix), np.fliplr(iy)
    theta = np.arctan(ax)
    gauge = block_diag(*[np.kron(iy, np.cos(theta * j) * s0
                                 + 1j * np.sin(theta * j) * sy)
                         for j in range(NX)])
    flip = np.kron(np.kron(ix, iy), sz)
    sign = np.array([(-1.0) ** (i + j) for i in range(NX) for j in range(nw)])
    both = lambda u: np.kron(np.eye(2), u)
    return {
        "T": (both(np.kron(np.kron(ix, iy), 1j * sy)), True),
        "Mx": (both(np.kron(np.kron(px, iy), 1j * sx)), False),
        "C2z": (both(np.kron(np.kron(px, py), 1j * sz)), False),
        "T*My": (both(np.kron(np.kron(ix, py), s0)), True),
        "T*spin": (both(flip), True),
        "T*gauge": (both(gauge @ flip @ gauge.T), True),
        "charge": (np.kron(sx, np.kron(np.diag(sign), s0)), False),
    }


def mismatch(h, nw, op):
    u, anti = op
    hp, hm = small_bdg(h, nw, 0.7), small_bdg(h, nw, -0.7)
    return np.abs(u @ (hp.conj() if anti else hp) @ dag(u) - hm).max()


def uniform(b, nw=3):
    f = np.zeros((NX, nw, 3))
    f[N_LEAD:-N_LEAD] = b
    return f


rng = np.random.default_rng(7)
E0 = 1.1
clean = np.full((NX, 3), E0)
rough = E0 + 0.6 * rng.standard_normal((NX, 3))
texture = np.zeros((NX, 3, 3))
texture[N_LEAD:-N_LEAD] = 0.6 * rng.standard_normal((N_NORM, 3, 3))
coplanar = texture * np.array([0, 1, 1])
even_y = (rough + rough[:, ::-1]) / 2
even_x = (rough + rough[::-1]) / 2
even_c2 = (rough + rough[::-1, ::-1]) / 2
chain = E0 + 0.3 * rng.standard_normal((NX, 1))
A, BX, BY, BZ = 0.4, (0.4, 0, 0), (0, 0.4, 0), (0, 0, 0.4)
cases = [
    ("B=0, Rashba, disorder", rough, uniform((0, 0, 0)), A, A, "T"),
    ("no Rashba, coplanar texture", rough, coplanar, 0, 0, "T*spin"),
    ("no Rashba, non-coplanar texture", rough, texture, 0, 0, None),
    ("Bx, potential even in x only", even_x, uniform(BX), A, A, "Mx"),
    ("Bx, potential even in y only", even_y, uniform(BX), A, A, "T*My"),
    ("Bx, general disorder", rough, uniform(BX), A, A, None),
    ("Bz, potential C2-symmetric only", even_c2, uniform(BZ), A, A, "C2z"),
    ("Bz, general disorder", rough, uniform(BZ), A, A, None),
    ("By, clean strip", clean, uniform(BY), A, A, None),
    ("By, disorder, ay=0", rough, uniform(BY), A, 0, "T*gauge"),
    ("By, clean, half filling", 0 * clean, uniform(BY), A, A, "charge"),
    ("By, single chain", chain, uniform(BY, 1), A, A, "T*gauge"),
    ("Bx and By, single chain", chain, uniform((0.4, 0.4, 0), 1), A, A, None),
]
print("Small lattice: dF/dphi at phi=0 in units of t; protecting operator")
print(f"t=1, gap={GAP}, kT={KT}, Rashba={A}, Zeeman={BY[1]}, sites {NX}x3")
for label, pot, fld, ax, ay, guard in cases:
    nw = pot.shape[1]
    h = normal_hamiltonian(pot, fld, ax, ay)
    i0 = spectral_current(h, nw)
    ops = operators(nw, ax)
    if guard is None:
        assert min(mismatch(h, nw, op) for op in ops.values()) > 1e-3, label
        assert abs(i0) > 1e-6, (label, i0)
    else:
        assert mismatch(h, nw, ops[guard]) < 1e-12, label
        assert abs(i0) < 1e-11, (label, i0)
        odd = spectral_current(h, nw, 0.7) + spectral_current(h, nw, -0.7)
        assert abs(odd) < 1e-11, label
    print(f"  {label:34s} {i0:10.2e}  {guard or 'none'}")

# current from the spectrum against a finite difference of the free energy
h_by = normal_hamiltonian(clean, uniform(BY), A, A)
step = 1e-3
numeric = (free_energy(h_by, 3, step) - free_energy(h_by, 3, -step)) / (2 * step)
assert abs(numeric - spectral_current(h_by, 3)) < 1e-6


# leading powers of the anomalous current for a field along y
def anomalous(ax, ay, by):
    return spectral_current(normal_hamiltonian(clean, uniform((0, by, 0)), ax, ay), 3)


q = 0.005
base = anomalous(q, q, 0.3)
power_ax = np.log2(abs(anomalous(2 * q, q, 0.3) / base))
power_ay = np.log2(abs(anomalous(q, 2 * q, 0.3) / base))
power_all = np.log2(abs(anomalous(2 * q, 2 * q, 0.3) / base))
power_b = np.log2(abs(anomalous(A, A, 2 * q) / anomalous(A, A, q)))
print(f"Measured powers: ax {power_ax:.3f}, ay {power_ay:.3f}, "
      f"both {power_all:.3f}, By {power_b:.3f}")
for found, expected in ((power_ax, 1), (power_ay, 2), (power_all, 3), (power_b, 1)):
    assert abs(found - expected) < 0.05, (found, expected)


# ---------- Green functions on the imaginary axis ----------
def absorb(g, slices, hop, energy):
    """Attach slices one by one to a surface Green function."""
    for s in slices:
        g = np.linalg.inv(energy - s - dag(hop) @ g @ hop)
    return g


def infinite_leads(h, hop, energy):
    """Surface Green functions of the left and right half-infinite leads."""
    bulk = np.broadcast_to(h, energy.shape).copy()
    left, right = bulk.copy(), bulk.copy()
    a = np.broadcast_to(hop, energy.shape).copy()
    b = dag(a)
    for _ in range(40):
        g = np.linalg.inv(energy - bulk)
        ag, bg = a @ g, b @ g
        agb, bga = ag @ b, bg @ a
        left, right, bulk = left + bga, right + agb, bulk + agb + bga
        a, b = ag @ a, bg @ b
        if max(np.abs(a).max(), np.abs(b).max()) < 1e-14:
            break
    else:
        raise AssertionError("lead decimation did not converge")
    return np.linalg.inv(energy - left), np.linalg.inv(energy - right)


def green_current(g_left, g_right, hop, kt, phases):
    """dF/dphi, resolved by phase and by Matsubara frequency."""
    n = hop.shape[0]
    tz = np.repeat([1.0, -1.0], n // 2)
    coupling = hop @ g_right @ dag(hop)
    out = []
    for phi in phases:
        u = np.exp(0.5j * phi * tz)
        turned = u[:, None] * coupling * u.conj()
        slope = 0.5j * (tz[:, None] - tz) * turned
        x = np.linalg.solve(np.eye(n) - g_left @ turned, g_left)
        out.append(kt * np.einsum("wij,wji->w", x, slope).real)
    return np.array(out)


def matsubara(kt, count, size):
    w = np.pi * kt * (2 * np.arange(count) + 1)
    return 1j * w[:, None, None] * np.eye(size)


# Green-function current against diagonalization of the same finite junction
energy = matsubara(KT, 300, 12)
slices = [bdg(normal_hamiltonian(rough[i:i + 1], uniform(BY)[i:i + 1], A, A),
              np.full(3, GAP * abs(side[i]))) for i in range(NX)]
v = np.kron(np.eye(3), x_bond(1.0, A))
hop = block_diag(v, hole_block(v))
gl = absorb(np.zeros_like(energy), slices[:-N_LEAD], hop, energy)
gr = absorb(np.zeros_like(energy), slices[:-N_LEAD - 1:-1], dag(hop), energy)
h_rough = normal_hamiltonian(rough, uniform(BY), A, A)
test_phases = (0.0, 0.9)
by_green = green_current(gl, gr, hop, KT, test_phases).sum(axis=1)
by_spectrum = [spectral_current(h_rough, 3, p) for p in test_phases]
green_error = np.abs(by_green - by_spectrum).max()
assert green_error < 1e-9, green_error
print(f"Green function minus diagonalization: {green_error:.1e} t")

# ---------- device with InAs-like mass and Rashba coupling, Al-like gap ----------
# The density, about 1e11 per cm^2, is low for InAs wells with Al leads. g is taken
# positive; in InAs it is negative, which reverses the signs of I(0) and phi0.
MASS, ALPHA, G_FACTOR, GAP_MEV, MU = 0.03, 20.0, 10.0, 0.2, 8.0
WIDTH, LENGTH, FIELD, TEMP = 100.0, 200.0, 0.2, 0.5
mev = 1e-3 * sc.e
kinetic = sc.hbar ** 2 / (2 * MASS * sc.m_e) / mev * 1e18      # meV nm^2
kt = sc.k * TEMP / mev
bohr = sc.physical_constants["Bohr magneton"][0]
zeeman = 0.5 * G_FACTOR * bohr * FIELD / mev
to_na = 2 * sc.e / sc.hbar * mev * 1e9
N_FREQ, N_PHASE = 16, 21
phases = 2 * np.pi * np.arange(N_PHASE) / N_PHASE


def device(direction, cells=15, alpha=ALPHA, lead_field=False, dress=0.0, noise=None):
    """Return I(0), phi0, forward and backward critical current, cutoff share."""
    a = WIDTH / cells
    nw, nl = cells - 1, int(round(LENGTH / a))
    t, r, d = kinetic / a ** 2, alpha / (2 * a), dress / (2 * a)
    b = np.broadcast_to(zeeman * np.array(direction, float), (1, nw, 3))
    flat = np.full((1, nw), 4 * t - MU)
    lead = bdg(normal_hamiltonian(flat, b * lead_field, r, r, t, d),
               np.full(nw, GAP_MEV))
    if noise is None:
        noise = np.zeros((nl, nw))
    normal = [bdg(normal_hamiltonian(flat + row, b, r, r, t, d), np.zeros(nw))
              for row in noise]
    bond = np.kron(np.eye(nw), x_bond(t, r, d))
    link = block_diag(bond, hole_block(bond))
    en = matsubara(kt, N_FREQ, 4 * nw)
    g_l, g_r = infinite_leads(lead, link, en)
    g_l = absorb(g_l, normal, link, en)
    parts = green_current(g_l, g_r, link, kt, phases) * to_na
    current = parts.sum(axis=1)
    c = np.fft.fft(current) / N_PHASE
    k = np.fft.fftfreq(N_PHASE, 1 / N_PHASE)
    series = lambda p: np.real(np.exp(1j * np.multiply.outer(p, k)) @ c)
    grid = np.linspace(-np.pi, np.pi, 2001)
    energy_series = np.real(np.exp(1j * np.outer(grid, k[1:])) @ (c[1:] / (1j * k[1:])))
    low, dp = grid[np.argmin(energy_series)], grid[1] - grid[0]
    phi0 = brentq(series, low - dp, low + dp)
    dense = series(grid)
    share = np.abs(parts[:, -1]).max() / np.abs(current).max()
    return current[0], phi0, dense.max(), -dense.min(), share


print(f"Device: mass {MASS} m_e, alpha {ALPHA} meV nm, g {G_FACTOR}, gap {GAP_MEV} meV")
print(f"  Fermi energy {MU} meV, width {WIDTH} nm, length {LENGTH} nm, "
      f"{FIELD} T, {TEMP} K")
print(f"  Zeeman energy {zeeman:.4f} meV, kT {kt:.4f} meV, mesh {WIDTH/15:.2f} nm")
levels = [kinetic * (np.pi * n / WIDTH) ** 2 for n in (1, 2, 3)]
print("  Subband edges without Rashba: "
      + ", ".join(f"{e:.2f}" for e in levels) + " meV")
res = {name: device(vec) for name, vec in
       (("Bx", (1, 0, 0)), ("By", (0, 1, 0)), ("Bz", (0, 0, 1)))}
for name, (i0, p0, up, down, share) in res.items():
    print(f"  {name}: I(0) {i0:.3e} nA, phi0 {p0:.3e} rad, "
          f"Ic+ {up:.3f} nA, Ic- {down:.3f} nA")
    assert share < 1e-4, share
i0, phi0, ic, ic_back, share = res["By"]
assert abs(res["Bx"][0]) < 1e-7 * ic and abs(res["Bz"][0]) < 1e-7 * ic
assert abs(i0) > 1e-5 * ic
print(f"  By: phi0 {np.degrees(phi0):.3f} degrees, I(0)/Ic+ {i0/ic:.3e}")
print(f"  Share of the last Matsubara frequency: {share:.1e}")
fine = device((0, 1, 0), cells=20)
print(f"  Mesh {WIDTH/20:.2f} nm: phi0 {fine[1]:.3e} rad, "
      f"shift {100*(fine[1]/phi0-1):.1f} %; Ic+ shift {100*(fine[2]/ic-1):.2f} %")
assert abs(fine[1] / phi0 - 1) < 0.25
half = device((0, 1, 0), alpha=ALPHA / 2)
print(f"  alpha {ALPHA/2} meV nm: phi0 {half[1]:.3e} rad")

# ---------- size of the neglected effects ----------
print("Neglected effects")
with_leads = device((0, 1, 0), lead_field=True)
print(f"  Zeeman/gap {zeeman/GAP_MEV:.2f}; By also under leads: "
      f"phi0 {with_leads[1]:.3e} rad")
OFFSET = 10.0
flux_quantum = sc.h / (2 * sc.e)
orbital = 2 * np.pi * FIELD * LENGTH * OFFSET * 1e-18 / flux_quantum
print(f"  Orbital phase for {OFFSET} nm height offset, strip alone: {orbital:.2f} rad")
DRESS = 5.0
dr = device((1, 0, 0), dress=DRESS)
print(f"  Dresselhaus {DRESS} meV nm, Bx: I(0) {dr[0]:.3e} nA, phi0 {dr[1]:.3e} rad")
assert abs(dr[0]) > 1e3 * abs(res["Bx"][0])

# disorder strength from the mobility, by the Born rate hbar/tau = U^2/(24 t)
MOBILITY = 5e4                                                  # cm^2/(V s)
k_fermi = np.sqrt(MU / kinetic)                                 # 1/nm
path = sc.hbar * k_fermi * 1e9 * MOBILITY * 1e-4 / sc.e * 1e9   # nm
t_mesh = kinetic / (WIDTH / 15) ** 2
kk = 2 * np.pi * (np.arange(1200) + 0.5) / 1200
band = 2 * t_mesh * (2 - np.cos(kk)[:, None] - np.cos(kk))
density = np.mean(np.abs(band - MU) < 1.0) / 2.0
assert abs(density * 4 * np.pi * t_mesh - 1) < 0.1    # lattice band is not parabolic
spread = np.sqrt(24 * t_mesh * 2 * kinetic * k_fermi / path)
noise = spread * (rng.random((30, 14)) - 0.5)
dis_y, dis_x = device((0, 1, 0), noise=noise), device((1, 0, 0), noise=noise)
print(f"  Mobility {MOBILITY:.0f} cm2/Vs: mean free path {path:.0f} nm, "
      f"site disorder width {spread:.1f} meV")
print(f"  One disorder sample, By: phi0 {dis_y[1]:.3e} rad, Ic+ {dis_y[2]:.3f} nA")
print(f"  Same sample, Bx: I(0) {dis_x[0]:.3e} nA, phi0 {dis_x[1]:.3e} rad")
assert abs(dis_x[0]) > 1e3 * abs(res["Bx"][0])


def gap_equation(d):
    def weight(xi):
        e = np.hypot(xi, d)
        return 2 / (e * (np.exp(e / kt) + 1))
    return np.log(GAP_MEV / d) - quad(weight, 0, 40 * kt)[0]


warm_gap = brentq(gap_equation, 0.5 * GAP_MEV, GAP_MEV)
print(f"  Weak-coupling gap at {TEMP} K: {warm_gap:.4f} meV "
      f"({100*(warm_gap/GAP_MEV-1):.1f} %)")
print("verified")
```

It prints:

```
Small lattice: dF/dphi at phi=0 in units of t; protecting operator
t=1, gap=0.4, kT=0.1, Rashba=0.4, Zeeman=0.4, sites 10x3
  B=0, Rashba, disorder               -2.41e-16  T
  no Rashba, coplanar texture         -1.93e-17  T*spin
  no Rashba, non-coplanar texture      5.11e-04  none
  Bx, potential even in x only         6.02e-17  Mx
  Bx, potential even in y only         1.66e-17  T*My
  Bx, general disorder                 1.06e-03  none
  Bz, potential C2-symmetric only     -5.44e-17  C2z
  Bz, general disorder                 3.25e-04  none
  By, clean strip                      7.41e-03  none
  By, disorder, ay=0                  -2.42e-17  T*gauge
  By, clean, half filling             -8.83e-17  charge
  By, single chain                     5.81e-17  T*gauge
  Bx and By, single chain              5.71e-04  none
Measured powers: ax 1.000, ay 2.000, both 3.000, By 1.000
Green function minus diagonalization: 1.4e-16 t
Device: mass 0.03 m_e, alpha 20.0 meV nm, g 10.0, gap 0.2 meV
  Fermi energy 8.0 meV, width 100.0 nm, length 200.0 nm, 0.2 T, 0.5 K
  Zeeman energy 0.0579 meV, kT 0.0431 meV, mesh 6.67 nm
  Subband edges without Rashba: 1.25, 5.01, 11.28 meV
  Bx: I(0) 9.031e-15 nA, phi0 -3.383e-16 rad, Ic+ 37.643 nA, Ic- 37.643 nA
  By: I(0) 8.292e-02 nA, phi0 -3.107e-03 rad, Ic+ 37.442 nA, Ic- 37.432 nA
  Bz: I(0) 6.745e-15 nA, phi0 -2.520e-16 rad, Ic+ 37.680 nA, Ic- 37.680 nA
  By: phi0 -0.178 degrees, I(0)/Ic+ 2.215e-03
  Share of the last Matsubara frequency: 1.7e-07
  Mesh 5.00 nm: phi0 -3.051e-03 rad, shift -1.8 %; Ic+ shift 0.35 %
  alpha 10.0 meV nm: phi0 -3.992e-04 rad
Neglected effects
  Zeeman/gap 0.29; By also under leads: phi0 -2.505e-02 rad
  Orbital phase for 10.0 nm height offset, strip alone: 1.22 rad
  Dresselhaus 5.0 meV nm, Bx: I(0) 1.544e-02 nA, phi0 -5.774e-04 rad
  Mobility 50000 cm2/Vs: mean free path 261 nm, site disorder width 23.0 meV
  One disorder sample, By: phi0 -2.479e-03 rad, Ic+ 26.008 nA
  Same sample, Bx: I(0) -5.649e-03 nA, phi0 2.785e-04 rad
  Weak-coupling gap at 0.5 K: 0.1977 meV (-1.1 %)
verified
```
